# The two-dimensional Thomas-Fermi screening length of electrons in GaAs

## Question

I have an exercise that reads: "For one GaAs valley of mass 0.067 and permittivity 12.9, find the two-dimensional Thomas-Fermi length." The hint says that the answer is near 5 nm.

Three things block me. No electron density is given, and I thought that more electrons screen better. The one length I can build from the data is the effective Bohr radius, which comes out near 10 nm, twice the hint. And if I do get 5 nm, does the potential of a charged impurity in a quantum well fall off as \(e^{-r/5\,\mathrm{nm}}\)? I would also like to know how far to trust the number in a real channel at room temperature.

## Answer

The hint is right for a cold, ideally thin electron sheet. The density cancels, your missing factor of two is the spin, and the decay is not exponential.

**Assumptions.** The electrons have isotropic mass \(m=0.067\,m_e\), two spin states, one valley and one subband. They lie in the plane \(z=0\), with permittivity \(\varepsilon_r=12.9\) on both sides. For now the temperature is zero, the response is linear, and exchange and correlation are left out. I use nm and eV, with

\[
C=\frac{e^2}{4\pi\varepsilon_0\varepsilon_r}=0.1116\ \mathrm{eV\,nm},\qquad
\frac{\hbar^2}{m}=1.1373\ \mathrm{eV\,nm^2}.
\]

\(V\) is the depth of the attractive energy that an electron feels near a positive charge, so its potential energy is \(-V\).

### Why the density cancels

In a periodic square of area \(A\), each allowed wavevector occupies \((2\pi)^2/A\) of \(k\)-space. Filling a disc of radius \(k_F\) with two spins gives

\[
n=\frac{2}{(2\pi)^2}\,\pi k_F^2=\frac{k_F^2}{2\pi},\qquad
E_F=\frac{\hbar^2k_F^2}{2m}=\frac{\pi\hbar^2}{m}\,n .
\]

The density of states per area is therefore

\[
D=\frac{dn}{dE_F}=\frac{m}{\pi\hbar^2}=0.2799\ \mathrm{eV^{-1}nm^{-2}},
\]

the same at every energy. Screening depends on how many electrons move in when the potential changes slightly, which is set by \(D\) and not by \(n\).

### The screening length

Take a sheet of positive charge with number density \(\rho\cos(qx)\). Poisson's equation for the amplitude of \(V\) is

\[
V''(z)-q^2V(z)=-4\pi C\rho\,\delta(z).
\]

Away from the sheet the decaying solution is \(V(0)e^{-q|z|}\). Integrating across \(z=0\) gives the jump in slope, \(-2qV(0)=-4\pi C\rho\), so

\[
V(0)=\frac{2\pi C}{q}\,\rho .
\]

Now let the electrons respond. The chemical potential is uniform, so where the band bottom drops by \(V\), the local kinetic Fermi energy rises by \(V\) and the electron density rises by \(DV\). These electrons are negative, hence \(\rho=\rho_{\rm ext}-DV\):

\[
V=\frac{2\pi C}{q}\left(\rho_{\rm ext}-DV\right)
\;\Rightarrow\;
V\,(q+2\pi CD)=2\pi C\rho_{\rm ext}
\;\Rightarrow\;
V=\frac{2\pi C\,\rho_{\rm ext}}{q+q_{TF}} .
\]

Here

\[
q_{TF}=2\pi CD=\frac{2mC}{\hbar^2}=\frac{2}{a^*},\qquad
a^*=\frac{\hbar^2}{mC}=\frac{1.1373}{0.1116}\ \mathrm{nm}=10.19\ \mathrm{nm}.
\]

The requested length is

\[
\boxed{L=\frac1{q_{TF}}=\frac{a^*}{2}=5.09\ \mathrm{nm}}
\]

or 96.3 Bohr radii. With one spin state, \(D\) would be halved and \(L\) would equal \(a^*\), which is your 10 nm.

Two numerical tests support this. Counting the plane waves below 0.1 eV in a periodic square of side 2000 nm gives \(D=0.27998\), against 0.27988 from the formula, in \(\mathrm{eV^{-1}nm^{-2}}\). Putting the counted \(D\) into a finite-difference solution of Poisson's equation at \(q=0.1\ \mathrm{nm^{-1}}\) gives \(L=5.092\) nm, against 5.094 nm.

### For which wavevectors does it hold?

The local argument assumed a slowly varying potential. To see how slow it must be, apply the potential energy \(-V\cos(\mathbf q\cdot\mathbf r)\) and use first-order perturbation theory. The state \(\mathbf k\) acquires components at \(\mathbf k\pm\mathbf q\) with amplitudes \((V/2)/(E_{\mathbf k\pm\mathbf q}-E_{\mathbf k})\). Its density therefore changes by

\[
\frac{V\cos(\mathbf q\cdot\mathbf r)}{A}\sum_{\pm}\frac{1}{E_{\mathbf k\pm\mathbf q}-E_{\mathbf k}} .
\]

Sum over occupied states and both spins. The two signs contribute equally, as \(\mathbf k\to-\mathbf k\) shows, so the response per unit \(V\) is

\[
\Pi(q)=4\,P\!\!\int_{k<k_F}\!\frac{d^2k}{(2\pi)^2}\,\frac{1}{E_{\mathbf k+\mathbf q}-E_{\mathbf k}} .
\]

The principal value \(P\) is right because transitions between two occupied states cancel in pairs. With \(\mathbf q\) along \(x\), the energy difference is \((\hbar^2q/m)(k_x+q/2)\), and the \(k_y\) integral gives the chord \(2\sqrt{k_F^2-k_x^2}\). Dividing by \(D\),

\[
\frac{\Pi}{D}=\frac{2}{\pi q}\,I,\qquad
I=P\!\!\int_{-k_F}^{k_F}\frac{\sqrt{k_F^2-x^2}}{x+c}\,dx,\qquad c=\frac q2 .
\]

Multiply and divide by the root, and write \(k_F^2-x^2=(k_F^2-c^2)-(x+c)(x-c)\). Since \(\int dx/\sqrt{k_F^2-x^2}=\pi\) and the odd term vanishes,

\[
I=\pi c+(k_F^2-c^2)J,\qquad
J=P\!\!\int_0^\pi\frac{d\theta}{c+k_F\cos\theta},
\]

where \(x=k_F\cos\theta\). With \(t=\tan(\theta/2)\),

\[
J=P\!\!\int_0^\infty\frac{2\,dt}{(c+k_F)+(c-k_F)t^2}.
\]

For \(c>k_F\) this is an arctangent integral, \(J=\pi/\sqrt{c^2-k_F^2}\). For \(c<k_F\), set \(t_0^2=(k_F+c)/(k_F-c)\). The integrand is then proportional to \(1/(t_0^2-t^2)\), with antiderivative \((2t_0)^{-1}\ln|(t_0+t)/(t_0-t)|\). This vanishes at both limits, and the parts from the two sides of the pole cancel, so \(J=0\). Hence

\[
\frac{\Pi(q)}{D}=
\begin{cases}
1, & q\le 2k_F,\\[2pt]
1-\sqrt{1-(2k_F/q)^2}, & q>2k_F .
\end{cases}
\]

Replacing \(D\) by \(\Pi(q)\) in the screening equation is the random-phase approximation. At zero temperature it agrees with Thomas-Fermi up to \(2k_F\). Elastic scattering between two points on the Fermi circle changes the wavevector by at most its diameter, \(2k_F\), so it stays in this range. Shorter waves are screened less: at \(q=4k_F\) the response is down to 0.134 of \(D\).

### The potential is not exponential

A point charge in the plane contains all wavevectors with \(\rho_{\rm ext}=1\). Transforming back and doing the angular integral gives

\[
V(r)=C\int_0^\infty\frac{q\,J_0(qr)}{q+q_{TF}}\,dq .
\]

Write \(1/(q+q_{TF})=\int_0^\infty e^{-(q+q_{TF})t}dt\). At height \(t\), an unscreened point charge has the potential \(C/\sqrt{r^2+t^2}\), and its Fourier form is \(C\int_0^\infty J_0(qr)e^{-qt}dq\). Equating the two and applying \(-d/dt\) gives \(\int_0^\infty qJ_0(qr)e^{-qt}dq=t/(r^2+t^2)^{3/2}\). Therefore

\[
V(r)=C\int_0^\infty\frac{t\,e^{-q_{TF}t}}{(t^2+r^2)^{3/2}}\,dt
\;\longrightarrow\;\frac{C}{q_{TF}^2\,r^3}\qquad(r\gg L).
\]

The limit follows because the exponential keeps \(t\) to a few times \(L\), so \(t^2\) can be dropped beside \(r^2\), and \(\int_0^\infty te^{-q_{TF}t}dt=1/q_{TF}^2\). The tail is a power law. Physically, the electrons can move only within the sheet, while field lines also pass through the space above and below it.

| Distance | Bare | Thomas-Fermi |
|---|---|---|
| 5.09 nm | 21.9 meV | 5.38 meV |
| 10 nm | 11.2 meV | 1.36 meV |
| 20 nm | 5.58 meV | 0.260 meV |
| 50 nm | 2.23 meV | 0.0214 meV |

At 50 nm, multiplying the bare value by \(e^{-r/L}\) would give about 0.00012 meV, some 175 times too little. The limiting formula gives \(111.6\times5.094^2/50^3=0.023\) meV, already close to the full integral.

### Numbers for a quantum-well channel

Take \(n=10^{12}\ \mathrm{cm^{-2}}=0.01\ \mathrm{nm^{-2}}\) in a well 10 nm wide. Then \(k_F=\sqrt{2\pi n}=0.251\ \mathrm{nm^{-1}}\) and \(E_F=n/D=35.7\) meV. The corrections below are taken one at a time, with this density held fixed. They are not independent, so they should not be multiplied together.

**Temperature.** With a Fermi distribution and constant \(D\),

\[
n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/kT}}=D\,kT\ln\!\left(1+e^{\mu/kT}\right).
\]

For slow potentials, \(D\) in \(q_{TF}\) is replaced by

\[
\frac{dn}{d\mu}=D\left(1-\frac1{1+e^{\mu/kT}}\right)=D\left(1-e^{-E_F/kT}\right).
\]

The last step uses \(1+e^{\mu/kT}=e^{n/(DkT)}\) and \(n=DE_F\), where \(E_F\) keeps its zero-temperature value. At 300 K, \(kT=25.85\) meV and

\[
L_{300}=\frac{5.09\ \mathrm{nm}}{1-e^{-35.73/25.85}}=\frac{5.09\ \mathrm{nm}}{0.749}=6.80\ \mathrm{nm}.
\]

At 77 K the length for slow potentials is 5.12 nm, practically the cold value; near \(q=2k_F\) the same heating weakens the screening noticeably more. To keep the length for slow potentials within 10% of the cold value at 300 K, one needs \(e^{-E_F/kT}\le1/11\), that is \(n\ge DkT\ln 11=1.73\times10^{12}\ \mathrm{cm^{-2}}\).

Your intuition about density returns in the opposite limit. For \(kT\gg E_F\) the bracket becomes \(E_F/kT=n/(DkT)\), and the length becomes \(kT/(2\pi Cn)\). This is the classical Debye result for a sheet: \(D\), and with it the mass, has dropped out, and more electrons do screen better.

**Exchange.** An electron on the Fermi circle lowers its energy by exchange with occupied states of the same spin:

\[
\Sigma=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,\frac{2\pi C}{|\mathbf k-\mathbf k'|} .
\]

Put the origin at \(\mathbf k\), on the rim of the disc. In polar coordinates \(p,\theta\) measured from the inward radius, the disc extends to \(p=2k_F\cos\theta\), and the factor \(p\) in the area element cancels the denominator:

\[
\Sigma=-\frac{C}{2\pi}\int_{-\pi/2}^{\pi/2}2k_F\cos\theta\,d\theta=-\frac{2Ck_F}{\pi}.
\]

So \(\mu=E_F-2Ck_F/\pi\). From \(n=k_F^2/2\pi\) we have \(dk_F/dn=\pi/k_F\), hence

\[
\frac{d\mu}{dn}=\frac1D-\frac{2C}{k_F}=\frac1D\left(1-\frac{q_{TF}}{\pi k_F}\right),
\]

using \(2CD=q_{TF}/\pi\). At long wavelength and zero temperature, \(L\) is multiplied by the bracket, here 0.751, and falls to 3.8 nm. Exchange makes it cheaper to add electrons, so they screen more strongly. The correction grows as the density falls. This estimate omits correlation, which is small at this density, and thickness, which is not: with the interaction softened by the form factor of the 10 nm well given below, the bracket is about 0.87 and the length 4.4 nm. It indicates a size and is not a refined answer.

**Thickness.** A layer at \(z'\) acts at \(z\) with the extra factor \(e^{-q|z-z'|}\). Averaging over the electron profile \(\rho(z)\), held rigid, multiplies the electron-electron interaction by

\[
F(q)=\iint\rho(z)\rho(z')\,e^{-q|z-z'|}\,dz\,dz',\qquad
\rho(z)=\frac2W\sin^2\frac{\pi z}{W}.
\]

The profile is that of the lowest state between hard walls a distance \(W\) apart. Since \(F\to1\) as \(q\to0\), slow potentials still see 5.09 nm. At \(q=k_F\), however, \(F=0.635\), and the effective length \(1/(q_{TF}F)\) is 8.0 nm.

**Band shape, barriers and second subband.** Use \(E(1+\alpha E)=\hbar^2k^2/2m\) with a rough \(\alpha=0.6\ \mathrm{eV^{-1}}\), and let \(k^2\) include the confinement. The parabolic energies \(56.1+35.7\) meV then become \(E=87.3\) meV. Since \(D\propto d(k^2)/dE\), it grows by \(1+2\alpha E=1.105\), and \(L\) falls to 4.6 nm. Since \(L\propto\varepsilon_r\), filling all space with a barrier material of rough permittivity 12 would give 4.7 nm. Barriers outside the well alone have the same effect on slow potentials, \(qW\ll1\), whose field lies almost entirely outside the well; for shorter waves the change is smaller. In the hard-wall model the second subband lies 168 meV up and holds about 0.3% of the electrons at 300 K. Real barriers are finite, which lowers the confinement energy and brings the subbands closer together. For rough barriers of 0.24 eV and mass 0.092, the band-shape factor falls from 1.105 to about 1.08, and the second subband lies about 90 meV up and holds about 6% of the electrons at 300 K. It adds to \(dn/d\mu\), so the 300 K length for slow potentials is near 6.3 nm instead of 6.8 nm. The wavefunction also spreads into the barriers, which lowers \(F(k_F)\) to about 0.55 and raises \(1/(q_{TF}F)\) to about 9 nm.

**Close to the impurity and far from it.** Linear response needs \(V\ll E_F\). With the Thomas-Fermi potential, the ratio at \(r=L\) is \(5.38/35.7=0.15\), but at 1.6 nm \(V\) equals \(E_F\), so the formula cannot be trusted there. Beyond that region at zero temperature, the weaker response above \(2k_F\) changes the potential with alternating sign; it already gives 3.97 meV at \(r=L\) and 1.8 meV at 10 nm, against 5.38 and 1.36 meV in the table. The random-phase values are 0.354, 0.309 and 0.159 meV at 15, 20 and 25 nm, against 0.531, 0.260 and 0.146 meV from Thomas-Fermi: 33% lower, then 19% and 9% higher. The small last difference does not mean that Thomas-Fermi becomes exact far out: 25 nm lies near a zero of the oscillation, whose wavelength is \(\pi/k_F=12.5\) nm. Just above \(2k_F\) the response drops as \(\sqrt{q-2k_F}\). Integrating this square root against a wave in \(qr\) gives a factor \(r^{-3/2}\), and \(J_0(qr)\) supplies another \(r^{-1/2}\), so the oscillation falls only as \(r^{-2}\). At zero temperature it eventually exceeds the \(r^{-3}\) Thomas-Fermi tail.

### How far to trust 5 nm

The mass and permittivity are the usual values for the lowest conduction valley of GaAs, and the chosen density and width are ordinary for high-mobility transistor channels. Such a channel is neither ideally thin nor, at room temperature, strongly degenerate. At this density, heating to 300 K alone moves the long-wavelength length from 5.1 to 6.8 nm if only one subband is occupied, and hard-wall thickness alone gives 8.0 nm at \(q=k_F\). With finite barriers these become roughly 6.3 and 9 nm. Exchange pulls the other way, to 3.8 nm in the cold, thin-sheet estimate. For the exercise, answer 5.1 nm and state the conditions; for a mobility calculation, use the screening function at the actual wavevector and temperature instead of a single length. The main values for the thin sheet and the hard-wall well are in the numerical output below.

## Numbers as computed

```
Mass: 0.067 m_e; relative permittivity: 12.9
Coulomb constant C: 0.1116 eV nm
hbar^2/m: 1.1373 eV nm^2
Effective Bohr radius a*: 10.189 nm
Density of states D: 0.27988 per eV nm^2
Density of states D: 2.799e+13 per eV cm^2
D from counting states: 0.27998 per eV nm^2
Thomas-Fermi wavevector: 0.1963 1/nm
Thomas-Fermi length L: 5.094 nm
L in Bohr radii: 96.27 a0
L from numerical Poisson solution: 5.092 nm
Sheet density: 1.00e+12 cm^-2
Fermi wavevector kF: 0.2507 1/nm; 2kF: 0.5013 1/nm
Fermi energy: 35.73 meV
Polarisation/D at q = 4 kF: 0.1340
r = 5.09 nm: bare 21.912 meV, Thomas-Fermi 5.3769 meV
r = 10.00 nm: bare 11.163 meV, Thomas-Fermi 1.3570 meV
r = 20.00 nm: bare 5.581 meV, Thomas-Fermi 0.2599 meV
r = 50.00 nm: bare 2.233 meV, Thomas-Fermi 0.0214 meV
r = 15 nm, 0 K: Thomas-Fermi 0.5312 meV, random-phase 0.3542 meV
r = 20 nm, 0 K: Thomas-Fermi 0.2599 meV, random-phase 0.3091 meV
r = 25 nm, 0 K: Thomas-Fermi 0.1455 meV, random-phase 0.1588 meV
Radius where V equals Fermi energy: 1.62 nm
T = 77 K: kT 6.64 meV, chemical potential 35.70 meV, length 5.118 nm
T = 300 K: kT 25.85 meV, chemical potential 28.26 meV, length 6.802 nm
Density for length 10% above L at 300 K: 1.73e+12 cm^-2
Exchange factor on L, 0 K: 0.751
Length with exchange, 0 K: 3.82 nm
Well width: 10 nm; form factor at kF: 0.635
Effective length 1/(q_TF F) at kF: 8.02 nm
Hard-wall ground energy: 56.1 meV
Nonparabolicity coefficient (rough): 0.6 per eV
Energy above band edge, nonparabolic: 87.3 meV
Density-of-states factor, nonparabolic: 1.105
Length with nonparabolicity: 4.61 nm
Length if permittivity were 12: 4.74 nm
Second subband gap, hard wall: 168 meV
Second subband share at 300 K: 0.32 percent
```
